# Evanescent Decay Constant in the Gap of a Symmetric Two-Band Model: test program

```python
"""Decay constant in the gap of a symmetric two-band linear k.p model.

Result under test:  H(k) = D*sz + P*k*sx  gives, for |E| <= D,
    kappa(E) = sqrt(D^2 - E^2)/P,
zero at both band edges E = +D, -D and largest (D/P) at midgap E = 0.
D: half gap (eV); P: interband coupling (eV nm); E: energy from midgap (eV);
k: wave vector normal to the film (1/nm); sx, sy, sz: Pauli matrices;
T: transmission of a film of thickness d (nm) between gapless leads of equal P.
The example uses rough values typical of a Ga2O3 tunnel barrier.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
one = np.eye(2)

# hbar^2/(2 m0) in eV nm^2
h2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
gap, mass, thick, barrier = 4.8, 0.28, 1.5, 1.5
D = gap / 2
P = np.sqrt(h2m * gap / mass)
E_fermi = D - barrier


# ---------- derived formulas ----------
def kappa(E):
    return np.sqrt(D**2 - E**2) / P


def kappa_one_band(E):
    return np.sqrt(mass * (D - E) / h2m)


def transmission(E, d):
    x = kappa(E) * d
    ratio = np.sinh(x) / x if x > 0 else 1.0
    return 1 / (1 + (D * d / P * ratio)**2)


# ---------- independent computations from the definition ----------
def kappa_eig(E, q=0.0):
    """Solve H psi = E psi for complex k at given E and in-plane q."""
    k = np.linalg.eigvals(sx @ (E * one - D * sz - P * q * sy) / P)
    return np.max(k.imag)


def band_mass(a, coupling, band):
    """Band-edge mass (units of m0) by finite differences."""
    h = 0.01
    def level(k):
        H = D * sz + coupling * k * sx + a * k**2 * one
        return np.linalg.eigvalsh(H)[band]
    curvature = (level(h) - 2 * level(0) + level(-h)) / h**2
    return 2 * h2m / curvature


def transmission_ode(E, d, bias=0.0):
    """Integrate the envelope equation back from the outgoing wave."""
    def rhs(x, psi):
        local = E + bias * x / d
        return 1j / P * (sx @ ((local * one - D * sz) @ psi))
    start = np.array([1, 1], dtype=complex) / np.sqrt(2)
    sol = solve_ivp(rhs, (d, 0), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    psi = sol.y[:, -1]
    incident = (psi[0] + psi[1]) / np.sqrt(2)
    reflected = (psi[0] - psi[1]) / np.sqrt(2)
    T = 1 / abs(incident)**2
    assert abs(T + abs(reflected / incident)**2 - 1) < 1e-7
    return T


# Decay constant, edges, peak and band-edge masses
for E in np.linspace(-0.99 * D, 0.99 * D, 23):
    assert abs(kappa_eig(E) - kappa(E)) < 1e-9
for edge in (-D, D):
    assert kappa_eig(edge) < 1e-5  # defective matrix: root of rounding error
peak = minimize_scalar(lambda E: -kappa_eig(E), bounds=(-D, D),
                       method="bounded", options={"xatol": 1e-9})
assert abs(peak.x) < 1e-4 and abs(-peak.fun - D / P) < 1e-8
assert abs(band_mass(0, P, 1) / mass - 1) < 1e-4
assert abs(band_mass(0, P, 0) / mass + 1) < 1e-4

# Square-root rise at both edges, and the ratio to the one-band formula
small = 1e-4 * gap
for edge, inward in ((D, -1), (-D, 1)):
    k_near = kappa_eig(edge + inward * small)
    assert abs(k_near / np.sqrt(mass * small / h2m) - 1) < 1e-3
for E in (-1.2, 0.0, E_fermi):
    ratio = kappa_eig(E) / kappa_one_band(E)
    assert abs(ratio - np.sqrt((E + D) / gap)) < 1e-9

# Transmission, including the algebraic law at the edges
for E in (-D, -D / 2, 0.0, E_fermi, D):
    assert abs(transmission_ode(E, thick) / transmission(E, thick) - 1) < 1e-6
slope = np.log(transmission_ode(E_fermi, 4.0) / transmission_ode(E_fermi, 3.0))
assert abs(slope + 2 * kappa(E_fermi)) < 1e-5
thick_limit = 4 * (1 - (E_fermi / D)**2) * np.exp(-2 * kappa(E_fermi) * thick)
assert abs(thick_limit / transmission(E_fermi, thick) - 1) < 1e-2


# A crystal without k.p: -psi''/2 + 2V cos(2x) psi = E psi, in atomic units.
# Its first gap is centred near E = 1/2, has half width V and coupling 1.
# The error is sampled at five energies inside the gap; it is larger at the edges.
def crystal_kappa(V, offset):
    def rhs(x, y):
        w = 2 * (2 * V * np.cos(2 * x) - 0.5 - offset)
        return [y[1], w * y[0], y[3], w * y[2]]
    sol = solve_ivp(rhs, (0, np.pi), [1, 0, 0, 1], method="DOP853",
                    rtol=1e-12, atol=1e-13)
    half_trace = -(sol.y[0, -1] + sol.y[3, -1]) / 2
    return np.arccosh(half_trace) / np.pi


crystal_error = []
for V in (0.02, 0.005):
    errors = [abs(crystal_kappa(V, s * V) / V - np.sqrt(1 - s**2))
              for s in (-0.8, -0.4, 0.0, 0.4, 0.8)]
    crystal_error.append(max(errors))
assert crystal_error[1] < 0.01
assert 3 < crystal_error[0] / crystal_error[1] < 5

# ---------- neglected effect: unequal masses, diagonal term a*k^2 ----------
mass_v = 3.0
a = h2m * (1 / mass - 1 / mass_v) / 2
P_a = np.sqrt(gap * h2m * (1 / mass + 1 / mass_v) / 2)
assert abs(band_mass(a, P_a, 1) / mass - 1) < 1e-3
assert abs(band_mass(a, P_a, 0) / mass_v + 1) < 1e-2


def asymmetric_roots(E):
    """All complex k of the quadratic eigenvalue problem."""
    M = np.block([[np.zeros((2, 2)), one],
                  [-(D * sz - E * one) / a, -P_a * sx / a]])
    return np.linalg.eigvals(M)


def kappa_asym(E):
    return np.max(asymmetric_roots(E).imag)


peak_a = minimize_scalar(lambda E: -kappa_asym(E), bounds=(-D, D),
                         method="bounded", options={"xatol": 1e-9})
assert abs(-peak_a.fun - D / P_a) < 1e-6
assert abs(peak_a.x + a * (D / P_a)**2) < 1e-3
assert kappa_asym(D) < 1e-4 and kappa_asym(-D) < 1e-4
k_artefact = np.max(asymmetric_roots(E_fermi).real)
factor_mass = np.exp(-2 * thick * (kappa_asym(E_fermi) - kappa(E_fermi)))

# ---------- neglected effect: in-plane wave vector q ----------
k_f = kappa(E_fermi)
q_e = np.sqrt(k_f / thick + 1 / (4 * thick**2))
assert abs(kappa_eig(E_fermi, q_e) - np.hypot(k_f, q_e)) < 1e-9
assert abs(2 * thick * (kappa_eig(E_fermi, q_e) - k_f) - 1) < 1e-8

# ---------- neglected effect: bias ----------
bias = 0.5
field = bias / thick * 10  # 1 V/nm = 10 MV/cm
breakdown = 8.0
T_f = transmission(E_fermi, thick)
factor_bias = transmission_ode(E_fermi, thick, bias) / T_f
action = 2 * quad(lambda x: kappa(E_fermi + bias * x / thick), 0, thick)[0]
ends = kappa(E_fermi) * kappa(E_fermi + bias) * (P / D)**2
assert abs(np.log(factor_bias * T_f) - np.log(4 * ends) + action) < 0.1

# ---------- neglected effect: image force, value at mid-film ----------
# Both band edges are shifted down rigidly here. Image polarization in fact
# raises the valence edge and narrows the gap, which increases T further.
eps_optical = 3.6
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
image = coulomb * np.log(2) / (eps_optical * thick)
n = np.arange(1, 200001)
image_sum = -coulomb / (eps_optical * thick) * np.sum((-1.0)**n / n)
assert abs(image_sum / image - 1) < 1e-4
factor_image = transmission(E_fermi + image, thick) / T_f

# ---------- neglected effect: temperature ----------
kT = const.k * 300 / const.e
thermal = quad(lambda u: transmission(E_fermi + u * kT, thick)
               / (4 * np.cosh(u / 2)**2), -15, 15)[0]
factor_thermal = thermal / T_f
over_barrier = np.exp(-barrier / kT)
assert over_barrier < 1e-6 * T_f

# ---------- printed numbers ----------
print(f"gap (rough Ga2O3 value)          {gap:.2f} eV")
print(f"electron mass (rough)            {mass:.2f} m0")
print(f"film thickness d (chosen)        {thick:.2f} nm")
print(f"Fermi level below Ec (chosen)    {barrier:.2f} eV")
print(f"half gap D                       {D:.2f} eV")
print(f"hbar^2/(2 m0)                    {h2m:.5f} eV nm^2")
print(f"coupling P                       {P:.4f} eV nm")
print("E from midgap (eV), kappa (1/nm), one-band kappa (1/nm), T")
for E in (-D, -D / 2, 0.0, E_fermi, D / 2, D):
    print(f"  {E:+.2f}  {kappa(E):.4f}  {kappa_one_band(E):.4f}"
          f"  {transmission(E, thick):.3e}")
print(f"numerical peak position          {abs(peak.x):.4f} eV from midgap")
print(f"numerical peak kappa             {-peak.fun:.4f} 1/nm")
print(f"2 kappa d at Fermi level         {2 * k_f * thick:.3f}")
print(f"thick-film T at Fermi level      {thick_limit:.3e}")
print(f"thickness per decade of T        {np.log(10) / (2 * k_f):.3f} nm")
print(f"crystal, V=0.02: sampled error   {100 * crystal_error[0]:.2f} % of peak")
print(f"crystal, V=0.005: sampled error  {100 * crystal_error[1]:.2f} % of peak")
print("Neglected effects")
print(f"valence mass (rough)             {mass_v:.1f} m0")
print(f"diagonal coefficient a           {a:.4f} eV nm^2")
print(f"coupling P with unequal masses   {P_a:.4f} eV nm")
print(f"kappa at Fermi level, unequal    {kappa_asym(E_fermi):.4f} 1/nm")
print(f"peak kappa, unequal masses       {-peak_a.fun:.4f} 1/nm")
print(f"peak energy, unequal masses      {peak_a.x:+.3f} eV from midgap")
print(f"artefact real k root at E_fermi  {k_artefact:.2f} 1/nm")
print(f"exponential factor, unequal mass {factor_mass:.3f}")
print(f"in-plane q lowering exp by 1/e   {q_e:.3f} 1/nm")
print(f"bias                             {bias:.2f} V")
print(f"field at this bias               {field:.2f} MV/cm")
print(f"breakdown field (rough)          {breakdown:.1f} MV/cm")
print(f"field / breakdown field          {field / breakdown:.2f}")
print(f"T factor from bias at E_fermi    {factor_bias:.3f}")
print(f"optical permittivity (rough)     {eps_optical:.1f}")
print(f"image lowering at mid-film       {image:.3f} eV")
print(f"T factor from rigid image shift  {factor_image:.3f}")
print(f"kT at 300 K                      {kT:.5f} eV")
print(f"T factor from thermal smearing   {factor_thermal:.4f}")
print(f"Boltzmann factor over barrier    {over_barrier:.1e}")
print("PASS")
```

Printed output:

```
gap (rough Ga2O3 value)          4.80 eV
electron mass (rough)            0.28 m0
film thickness d (chosen)        1.50 nm
Fermi level below Ec (chosen)    1.50 eV
half gap D                       2.40 eV
hbar^2/(2 m0)                    0.03810 eV nm^2
coupling P                       0.8082 eV nm
E from midgap (eV), kappa (1/nm), one-band kappa (1/nm), T
  -2.40  0.0000  5.9393  4.798e-02
  -1.20  2.5718  5.1436  1.337e-03
  +0.00  2.9697  4.1997  5.405e-04
  +0.90  2.7530  3.3202  8.898e-04
  +1.20  2.5718  2.9697  1.337e-03
  +2.40  0.0000  0.0000  4.798e-02
numerical peak position          0.0000 eV from midgap
numerical peak kappa             2.9697 1/nm
2 kappa d at Fermi level         8.259
thick-film T at Fermi level      8.901e-04
thickness per decade of T        0.418 nm
crystal, V=0.02: sampled error   1.15 % of peak
crystal, V=0.005: sampled error  0.29 % of peak
Neglected effects
valence mass (rough)             3.0 m0
diagonal coefficient a           0.0617 eV nm^2
coupling P with unequal masses   0.5975 eV nm
kappa at Fermi level, unequal    3.1297 1/nm
peak kappa, unequal masses       4.0165 1/nm
peak energy, unequal masses      -0.995 eV from midgap
artefact real k root at E_fermi  11.52 1/nm
exponential factor, unequal mass 0.323
in-plane q lowering exp by 1/e   1.395 1/nm
bias                             0.50 V
field at this bias               3.33 MV/cm
breakdown field (rough)          8.0 MV/cm
field / breakdown field          0.42
T factor from bias at E_fermi    1.403
optical permittivity (rough)     3.6
image lowering at mid-film       0.185 eV
T factor from rigid image shift  1.265
kT at 300 K                      0.02585 eV
T factor from thermal smearing   1.0030
Boltzmann factor over barrier    6.3e-26
PASS
```
